# From transistor-axis stress to crystal strain and conduction-valley shifts: a program that tests the result

```python
"""
Result under test: stress given in transistor axes gives crystal-frame strain by
  stress_crystal = R^T stress_device R,
  engineering strain = compliance * stress (Voigt components, crystal axes),
  tensor shear = engineering shear / 2.
Rows of R: channel, width, wafer normal, written in cubic crystal components.
Valley shift: Xi_d trace(strain) + Xi_u n.strain.n, n = unit valley direction.
Stress and stiffness are in GPa, deformation potentials in eV.
The crystal is a model with round parameters.
"""
import itertools
import numpy as np

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
P = np.diag([1., 1., 1., 2., 2., 2.])
I3 = np.eye(3)


def components(tensor):
    return np.array([tensor[i, j] for i, j in PAIRS])


def tensor_from(values):
    tensor = np.zeros((3, 3))
    for value, (i, j) in zip(values, PAIRS):
        tensor[i, j] = tensor[j, i] = value
    return tensor


def device_frame(channel, normal):
    c = np.array(channel, float) / np.linalg.norm(channel)
    n = np.array(normal, float) / np.linalg.norm(normal)
    assert abs(c @ n) < 1e-12
    return np.array([c, np.cross(n, c), n])


def voigt_compliance(c11, c12, c44):
    stiffness = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    stiffness[:3, :3] += c12
    return np.linalg.inv(stiffness)


def crystal_strain(stress_device, R, constants):
    stress = R.T @ stress_device @ R
    engineering = voigt_compliance(*constants) @ components(stress)
    return tensor_from(np.linalg.solve(P, engineering))


def strain_from_rank4(stress_device, R, constants):
    """Solve Hooke's law in device axes using all tensor indices."""
    c11, c12, c44 = constants
    C = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    C += c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                + np.einsum('il,jk->ijkl', I3, I3))
    C += (c11 - c12 - 2*c44) * np.einsum('ia,ja,ka,la->ijkl', I3, I3, I3, I3)
    for _ in range(4):
        # Each pass rotates the first index and moves it to the end.
        C = np.moveaxis(np.tensordot(R, C, axes=(1, 0)), 0, -1)
    inverse = np.linalg.pinv(C.reshape(9, 9), rcond=1e-10)
    strain_device = (inverse @ stress_device.reshape(9)).reshape(3, 3)
    return R.T @ strain_device @ R


def bond_matrix(A):
    """Rotate six tensor components under t_new = A t_old A^T."""
    M = np.zeros((6, 6))
    for row, (i, j) in enumerate(PAIRS):
        for col, (k, l) in enumerate(PAIRS):
            M[row, col] = A[i, k] * A[j, l]
            if k != l:
                M[row, col] += A[i, l] * A[j, k]
    return M


def valley_shift(strain, direction, xi_d, xi_u):
    n = np.array(direction, float) / np.linalg.norm(direction)
    return 1000 * (xi_d * np.trace(strain) + xi_u * n @ strain @ n)


# Model input and main calculation
constants = (150., 50., 80.)
L, T, N = 1.2, -0.4, -0.2
R = device_frame([1, 1, 0], [0, 0, 1])
stress_device = np.diag([L, T, N])
stress = R.T @ stress_device @ R
strain = crystal_strain(stress_device, R, constants)
strain_device = R @ strain @ R.T
S = voigt_compliance(*constants)
S11, S12, S44 = S[0, 0], S[0, 1], S[3, 3]

# Closed compliance formulas against numerical matrix inversion
c11, c12, c44 = constants
D = (c11 - c12) * (c11 + 2*c12)
assert np.allclose([S11, S12, S44], [(c11+c12)/D, -c12/D, 1/c44], atol=1e-13)

# Closed strain formulas and the algorithm against full tensor elasticity
reference = strain_from_rank4(stress_device, R, constants)
exx = (S11 + S12)*(L + T)/2 + S12*N
ezz = S12*(L + T) + S11*N
exy = S44*(L - T)/4
assert np.allclose(reference, tensor_from([exx, exx, ezz, 0, 0, exy]), atol=1e-12)
assert np.allclose(strain, reference, atol=1e-12)
R_oblique = device_frame([1, 1, -2], [1, 1, 1])
stress_general = tensor_from([0.9, -0.3, 0.2, 0.15, -0.25, 0.4])
assert np.allclose(crystal_strain(stress_general, R_oblique, constants),
                   strain_from_rank4(stress_general, R_oblique, constants),
                   atol=1e-12)

# Channel Young modulus from a unit pull along the channel
unit_pull = np.diag([1., 0., 0.])
pull_strain = strain_from_rank4(unit_pull, R, constants)
young = 1 / (R[0] @ pull_strain @ R[0])
assert abs(1/young - ((S11 + S12)/2 + S44/4)) < 1e-12

# Spring lattice: response obtained from actual bond lengths
k_near, k_next = 60., 45.  # spring constants divided by lattice spacing, GPa
bonds = [(v, k_near) for v in I3]
for i, j in [(0, 1), (0, 2), (1, 2)]:
    bonds += [(I3[i] + I3[j], k_next), (I3[i] - I3[j], k_next)]


def spring_energy(values):
    F = I3 + R_oblique.T @ tensor_from(values) @ R_oblique
    return sum(0.5*k*(np.linalg.norm(F @ b) - np.linalg.norm(b))**2
               for b, k in bonds)


h = 3e-4
H = np.zeros((6, 6))
I6 = np.eye(6)
for i in range(6):
    for j in range(6):
        a, b = h*I6[i], h*I6[j]
        H[i, j] = (spring_energy(a+b) - spring_energy(a-b)
                   - spring_energy(b-a) + spring_energy(-a-b)) / (4*h*h)
force = np.array([np.sum(stress_general*tensor_from(v)) for v in I6])
spring_device = tensor_from(np.linalg.solve(H, force))
spring_strain = R_oblique.T @ spring_device @ R_oblique
spring_constants = (k_near + 2*k_next, k_next, k_next)
spring_formula = crystal_strain(stress_general, R_oblique, spring_constants)
# Finite differences of nonlinear bond lengths have an error of order h^2.
assert np.max(abs(spring_strain-spring_formula)) < 1e-4*np.max(abs(spring_formula))


# Geometric meaning of normal strain and engineering shear
def angle_closing(e):
    u, v = (I3 + e)[:, 0], (I3 + e)[:, 1]
    return np.arcsin(u @ v / np.linalg.norm(u) / np.linalg.norm(v))


small = 1e-4
gamma_geometric = angle_closing(small*strain)/small
stretch = (np.linalg.norm((I3 + small*strain) @ R[0]) - 1)/small
# The finite angle retains a relative error of about 3e-7. The stretch is exact
# up to rounding, because the channel is a principal strain axis here.
assert abs(gamma_geometric - 2*exy) < 1e-7
assert abs(stretch - strain_device[0, 0]) < 1e-7

# Different rotation matrices for stress and engineering strain
M_oblique = bond_matrix(R_oblique.T)
assert np.allclose(M_oblique @ components(stress_general),
                   components(R_oblique.T @ stress_general @ R_oblique))
N_oblique = P @ M_oblique @ np.linalg.inv(P)
assert np.allclose(N_oblique, np.linalg.inv(M_oblique).T, atol=1e-12)
assert not np.allclose(N_oblique, M_oblique, atol=0.01)
work = 0.5*np.sum(stress_device*strain_device)
assert abs(work - 0.5*components(stress) @ P @ components(reference)) < 1e-12

# Isotropic limit: Hooke's law has the same form in every frame
iso = (150., 50., 50.)
Siso = voigt_compliance(*iso)
direct = ((Siso[0, 0]-Siso[0, 1])*stress_general
          + Siso[0, 1]*np.trace(stress_general)*I3)
rotated = R_oblique @ crystal_strain(stress_general, R_oblique, iso) @ R_oblique.T
assert np.allclose(rotated, direct, atol=1e-12)

# Cubic symmetry leaves two linear strain invariants for each valley type
operations = [np.diag(signs) @ I3[list(order)]
              for order in itertools.permutations(range(3))
              for signs in itertools.product([-1, 1], repeat=3)]
trial = tensor_from([0.7, -1.1, 0.4, 0.9, -0.6, 1.3])
for direction in ([0, 0, 1], [1, 1, 1]):
    n = np.array(direction, float)/np.linalg.norm(direction)
    keep = [g for g in operations
            if np.allclose(g @ n, n) or np.allclose(g @ n, -n)]
    average = sum(g.T @ trial @ g for g in keep)/len(keep)
    basis = np.column_stack([I3.ravel(), np.outer(n, n).ravel()])
    coefficients = np.linalg.lstsq(basis, average.ravel(), rcond=None)[0]
    assert np.allclose(basis @ coefficients, average.ravel(), atol=1e-12)

# Valley shifts and common errors
delta_pot, L_pot = (1., 10.), (-5., 15.)
delta = [valley_shift(strain, v, *delta_pot) for v in I3]
L_dirs = [[1, 1, 1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]]
L_shifts = [valley_shift(strain, v, *L_pot) for v in L_dirs]


def L_splitting(e):
    values = [valley_shift(e, v, *L_pot) for v in L_dirs]
    return max(values) - min(values)


split = L_splitting(strain)
assert abs(split - 1000*2*L_pot[1]*abs(gamma_geometric)/3) < 0.002
assert abs(L_shifts[0]-L_shifts[1]) < 1e-9
assert abs(L_shifts[2]-L_shifts[3]) < 1e-9
double_strain = tensor_from(P @ components(strain))
wrong_vector = bond_matrix(R.T) @ P @ components(strain_device)
half_strain = tensor_from(np.linalg.solve(P, wrong_vector))
unrotated = crystal_strain(stress_device, I3, constants)
assert abs(L_splitting(double_strain)/split - 2) < 1e-10
assert abs(L_splitting(half_strain)/split - 0.5) < 1e-10
assert L_splitting(unrotated) < 1e-9
for wrong in (double_strain, half_strain):
    assert np.allclose([valley_shift(wrong, v, *delta_pot) for v in I3], delta)

# Pure device shear: using device-frame gamma as tensor shear changes the Delta valleys
tau = 0.4
shear_stress = tensor_from([0, 0, 0, 0, 0, tau])
shear_strain = strain_from_rank4(shear_stress, R, constants)
shear_device = R @ shear_strain @ R.T
misread = R.T @ tensor_from(P @ components(shear_device)) @ R


def delta_xy_splitting(e):
    return abs(valley_shift(e, I3[0], *delta_pot)
               - valley_shift(e, I3[1], *delta_pot))


shear_split = delta_xy_splitting(shear_strain)
wrong_shear_split = delta_xy_splitting(misread)
assert abs(shear_split - 1000*delta_pot[1]*2*tau*(S11-S12)) < 1e-8
assert abs(wrong_shear_split/shear_split - 2) < 1e-10


def show(label, value, unit, digits=3):
    print(f"{label}: {round(float(value), digits)+0.0:.{digits}f} {unit}")


for name, value in zip(("C11", "C12", "C44"), constants):
    show(name, value, "GPa", 1)
for name, value in zip(("L channel", "T width", "N normal"), (L, T, N)):
    show("Device stress " + name, value, "GPa", 2)
for name, value in (("S11", S11), ("S12", S12), ("S44", S44)):
    show(name, value, "1/GPa", 5)
for name, pair in (("xx", (0, 0)), ("yy", (1, 1)), ("zz", (2, 2)), ("xy", (0, 1))):
    show("Crystal stress " + name, stress[pair], "GPa")
for name, pair in (("xx", (0, 0)), ("yy", (1, 1)), ("zz", (2, 2)), ("xy", (0, 1))):
    show("Crystal tensor strain " + name, 1000*strain[pair], "10^-3")
show("Engineering shear gamma_xy", 2000*strain[0, 1], "10^-3")
show("Strain trace", 1000*np.trace(strain), "10^-3")
show("Finite right-angle closing", 1000*angle_closing(strain), "mrad")
for name, pair in (("11", (0, 0)), ("22", (1, 1)), ("33", (2, 2)), ("12", (0, 1))):
    show("Device tensor strain " + name, 1000*strain_device[pair], "10^-3")
show("Young modulus along channel", young, "GPa", 2)
show("Elastic energy density", 1000*work, "MJ/m^3")
for name, pot in (("Delta", delta_pot), ("L", L_pot)):
    show(name + " Xi_d", pot[0], "eV", 1)
    show(name + " Xi_u", pot[1], "eV", 1)
for name, value in zip("xyz", delta):
    show("Delta shift " + name, value, "meV", 2)
for name, value in zip(("[111]", "[11-1]", "[1-11]", "[-111]"), L_shifts):
    show("L shift " + name, value, "meV", 2)
show("L splitting, correct", split, "meV", 2)
show("L splitting, gamma used as tensor", L_splitting(double_strain), "meV", 2)
show("L splitting, gamma rotated with M", L_splitting(half_strain), "meV", 2)
show("L splitting, stress not rotated", L_splitting(unrotated), "meV", 2)
show("Second case device shear stress", tau, "GPa", 2)
show("Second case device tensor shear", 1000*shear_device[0, 1], "10^-3")
show("Second case crystal strain xx", 1000*shear_strain[0, 0], "10^-3")
show("Second case crystal strain yy", 1000*shear_strain[1, 1], "10^-3")
show("Second case Delta x-y splitting", shear_split, "meV", 2)
show("Second case splitting if misread", wrong_shear_split, "meV", 2)
print("ALL CHECKS PASSED")
```

Printed output:

```
C11: 150.0 GPa
C12: 50.0 GPa
C44: 80.0 GPa
Device stress L channel: 1.20 GPa
Device stress T width: -0.40 GPa
Device stress N normal: -0.20 GPa
S11: 0.00800 1/GPa
S12: -0.00200 1/GPa
S44: 0.01250 1/GPa
Crystal stress xx: 0.400 GPa
Crystal stress yy: 0.400 GPa
Crystal stress zz: -0.200 GPa
Crystal stress xy: 0.800 GPa
Crystal tensor strain xx: 2.800 10^-3
Crystal tensor strain yy: 2.800 10^-3
Crystal tensor strain zz: -3.200 10^-3
Crystal tensor strain xy: 5.000 10^-3
Engineering shear gamma_xy: 10.000 10^-3
Strain trace: 2.400 10^-3
Finite right-angle closing: 9.972 mrad
Device tensor strain 11: 7.800 10^-3
Device tensor strain 22: -2.200 10^-3
Device tensor strain 33: -3.200 10^-3
Device tensor strain 12: 0.000 10^-3
Young modulus along channel: 163.27 GPa
Elastic energy density: 5.440 MJ/m^3
Delta Xi_d: 1.0 eV
Delta Xi_u: 10.0 eV
L Xi_d: -5.0 eV
L Xi_u: 15.0 eV
Delta shift x: 30.40 meV
Delta shift y: 30.40 meV
Delta shift z: -29.60 meV
L shift [111]: 50.00 meV
L shift [11-1]: 50.00 meV
L shift [1-11]: -50.00 meV
L shift [-111]: -50.00 meV
L splitting, correct: 100.00 meV
L splitting, gamma used as tensor: 200.00 meV
L splitting, gamma rotated with M: 50.00 meV
L splitting, stress not rotated: 0.00 meV
Second case device shear stress: 0.40 GPa
Second case device tensor shear: 4.000 10^-3
Second case crystal strain xx: -4.000 10^-3
Second case crystal strain yy: 4.000 10^-3
Second case Delta x-y splitting: 80.00 meV
Second case splitting if misread: 160.00 meV
ALL CHECKS PASSED
```
